\section*{Critical Conductance of a Random Hopping Network: Union-Find Against Kirchhoff's Laws}

\section{A film whose bonds differ by many powers of ten}

A thin interlayer dielectric separates two metal electrodes. Its band edge lies far above the Fermi level, but electrons can still cross by hopping from trap to trap. The rate of a hop falls exponentially with distance and with the energy to be climbed, so random positions and energies turn the film into a resistor network whose bonds differ by many powers of ten. What sets its conductance?

The naive answer is to average the bonds. A network small enough for hand calculation shows the fault. Let electrodes $L$ and $R$ be connected through traps $A$ and $B$, with conductances in siemens
\[
g_{LA}=100,\quad g_{BR}=50,\quad g_{AB}=10,\quad g_{AR}=2,\quad g_{LB}=1 .
\]
The mean bond is $163/5=32.6$ S. Yet all current leaving the pair $\{L,A\}$ must use the bonds $AB$, $AR$ or $LB$, whose sum is 13 S. As shown below, this sum is an upper bound on the network conductance $G$, however large $g_{LA}$ is made. An average does not know which bonds are in series. A better scheme must ask how good the bonds have to be for the electrodes to be connected at all.

\section{The conductance of one hop}

Energies $E_i$ are measured from the equilibrium Fermi level, and $a$ is the decay length of a trap's wave amplitude. In atomic units the electron charge has magnitude 1. The Miller--Abrahams rate from an occupied trap $i$ to an empty trap $j$ is
\begin{equation}
w_{ij}=\nu_0e^{-2r_{ij}/a}\min\!\left(1,e^{-(E_j-E_i)/kT}\right),
\end{equation}
with attempt frequency $\nu_0$. Each trap holds at most one carrier, and in mean field the flow from $i$ to $j$ is $f_i(1-f_j)w_{ij}$. Under a small bias each trap has its own electrochemical potential $\mu_i$. With $x_i=(E_i-\mu_i)/2kT$,
\[
f_i=\frac{1}{1+e^{2x_i}}=\frac{e^{-x_i}}{2\cosh x_i},\qquad
1-f_j=\frac{e^{x_j}}{2\cosh x_j}.
\]
The minimum can be written as $\exp[-(E_j-E_i)/2kT-|E_j-E_i|/2kT]$. Since $x_j-x_i=(E_j-E_i+\mu_i-\mu_j)/2kT$, the signed energy differences cancel in the product:
\begin{equation}
f_i(1-f_j)w_{ij}=\nu_0e^{-2r_{ij}/a}
\frac{e^{-|E_i-E_j|/2kT}}{4\cosh x_i\cosh x_j}\,
e^{(\mu_i-\mu_j)/2kT}.
\end{equation}
The reverse flow has the opposite sign in the last exponent. The net flow therefore contains $2\sinh[(\mu_i-\mu_j)/2kT]\simeq(\mu_i-\mu_j)/kT$. To first order all other factors take their equilibrium values, so the bond conductance is
\begin{equation}
g_{ij}=\frac{\nu_0}{kT}\,e^{-2r_{ij}/a}
\frac{e^{-|E_i-E_j|/2kT}}{4\cosh(E_i/2kT)\cosh(E_j/2kT)} .
\label{bond}
\end{equation}
In SI units the prefactor is $g_0=e^2\nu_0/kT$.

An electrode is taken as a metal that can always give or take a carrier. Its occupation factors are then 1, and the same algebra gives a contact bond
\[
g_{ci}=\frac{\nu_0}{kT}\,e^{-2z_i/a}\,\frac{e^{-|E_i|/2kT}}{2\cosh(E_i/2kT)},
\]
where $z_i$ is the distance to that electrode.

For traps many $kT$ above the Fermi level, $2\cosh(E/2kT)\simeq e^{E/2kT}$. Because $|E_i-E_j|+E_i+E_j=2\max(E_i,E_j)$,
\begin{equation}
g_{ij}\simeq g_0\exp\!\left[-\frac{2r_{ij}}{a}-\frac{\max(E_i,E_j)}{kT}\right].
\label{dilute}
\end{equation}

\section{Let the best bonds connect first}

Start with no bonds and add them in descending order. Only one fact about the growing network is needed, namely which nodes are already connected. Repeating a graph search after every bond would rediscover old clusters. Union-find stores them instead: each node points to a parent, and the end of the chain of parents, the root, names the cluster.

\begin{enumerate}
\item Sort the bonds by descending $g$ and make each node its own root.
\item For the next bond $(i,j)$, follow the parents to the two roots, shortening the chains on the way.
\item If the roots agree, the bond closes a loop and changes no cluster; skip it.
\item Otherwise attach the smaller cluster to the larger and record the bond in a forest.
\item Stop when this merger joins $L$ to $R$. The bond just added has the critical conductance $g_c$.
\end{enumerate}

In the hand example, $LA$ gives the cluster $\{L,A\}$, $BR$ gives $\{B,R\}$, and the third bond, $AB$, joins them. Thus $g_c=10$ S.

To see what $g_c$ means, let $S$ be the cluster containing $L$ just before the last merger. A bond from $S$ to the remaining nodes cannot have been tried earlier, for it would have enlarged $S$. Every bond across this cut therefore has $g\le g_c$. Any path from $L$ to $R$ must cross the cut, so its weakest bond is at most $g_c$. The path in the forest, completed by the critical bond, contains only bonds with $g\ge g_c$, so it reaches this limit. It also crosses every other cut, which must then contain a bond of at least $g_c$. Hence
\begin{equation}
g_c=\max_{\text{paths}}\ \min_{\text{path}}g
   =\min_{\text{cuts}}\ \max_{\text{cut}}g .
\end{equation}
Equal bonds may be sorted either way without changing this value. On 20 random networks of seven nodes, listing every path and every cut gave the same $g_c$ as union-find.

\section{A bottleneck is not yet a conductance}

The critical bond has other bonds in series with it, and other routes run in parallel. Kirchhoff's laws account for both. Set $\phi_L=1$ and $\phi_R=0$, and consider the dissipated power
\begin{equation}
P[\phi]=\tfrac12\sum_{ij}g_{ij}(\phi_i-\phi_j)^2 .
\end{equation}
Setting $\partial P/\partial\phi_i=0$ at a trap gives $\sum_jg_{ij}(\phi_i-\phi_j)=0$, which is current conservation. As $P$ is a sum of squares with positive weights, this stationary point is the minimum. Collecting the terms of each node gives its value,
\[
P=\sum_i\phi_i\sum_jg_{ij}(\phi_i-\phi_j)=\phi_LI_L=G,
\]
because the inner sum vanishes at every trap and $\phi_R=0$.

Two bounds follow. The trial potential that is 1 on $S$ and 0 elsewhere cannot give less than the minimum, and its power is the sum of the bonds across the cut. Conversely, deleting bonds cannot raise $P$ for any $\phi$, and so cannot raise its minimum; keeping the forest path alone leaves resistors in series. Therefore
\begin{equation}
\frac{g_c}{n_{\rm path}}\le
\Bigl[\sum_{\rm path}\frac1g\Bigr]^{-1}
\le G\le\sum_{\rm cut}g\le n_{\rm cut}\,g_c ,
\label{bounds}
\end{equation}
where $n_{\rm path}$ and $n_{\rm cut}$ count bonds. For the hand network the lower bound is $1/(0.01+0.10+0.02)=7.69$ S and the upper bound is $10+2+1=13$ S.

\section{Solving Kirchhoff's equations without losing small bonds}

The usual matrix method has its own difficulty. Let two traps be joined by a bond 1, and each be tied to a different electrode by a bond $\varepsilon=10^{-20}$. The matrix for their potentials has diagonal entries $1+\varepsilon$ and off-diagonal entries $-1$. With 16 decimal digits $1+\varepsilon$ is stored as 1, the matrix becomes singular, and the true answer, nearly $\varepsilon/2$, is lost.

The cure is to eliminate nodes while storing bonds rather than diagonal sums. Current conservation at trap $k$ gives $\phi_k=\sum_lg_{kl}\phi_l/s_k$, with $s_k=\sum_lg_{kl}$. The current from $i$ into $k$ is then
\[
g_{ik}(\phi_i-\phi_k)=\sum_l\frac{g_{ik}g_{kl}}{s_k}(\phi_i-\phi_l).
\]
Removing $k$ is thus equivalent to the replacement
\begin{equation}
g_{ij}\ \rightarrow\ g_{ij}+\frac{g_{ik}g_{kj}}{s_k}.
\label{star}
\end{equation}
It contains only sums, products and quotients of positive numbers, so no small bond is lost by cancellation. When all traps are gone, the bond left between the electrodes is $G$.

In the hand network, $B$ has $s_B=50+10+1=61$ S. Removing it gives
\begin{align*}
g_{AR}&=2+\tfrac{10\times50}{61}=10.197\ \text{S},\\
g_{LA}&=100+\tfrac{1\times10}{61}=100.164\ \text{S},\\
g_{LR}&=\tfrac{1\times50}{61}=0.820\ \text{S}.
\end{align*}
Removing $A$ then gives
\[
G=0.820+\frac{100.164\times10.197}{110.361}=10.07\ \text{S}.
\]
This is within 1\% of $g_c$, because here the losses in series and the gains in parallel nearly cancel. The film shows that this cannot be relied on.

\section{A 15 nm film}

Take a cube of side 15 nm, periodic in the two lateral directions, with $10^{20}$ traps per cm$^3$, hence 338 traps. Their energies have mean 0.5 eV and Gaussian width 0.08 eV; $a=0.25$ nm, $\nu_0=10^{13}$ s$^{-1}$ and $T=300$ K. Then $kT=0.02585$ eV and $g_0=6.20\times10^{-5}$ S.

Union-find joins the electrodes after 615 of 57\,629 bonds. The critical bond is 2.245 nm long, and its traps lie at 0.422 and 0.477 eV. Equation~(\ref{dilute}) gives
\[
\ln\frac{g_0}{g_c}\simeq\frac{2\times2.245}{0.25}+\frac{0.477}{0.02585}
=17.96+18.45=36.4,
\]
and the unrounded exponent, 36.421, gives $g_c=9.4\times10^{-21}$ S. Distance and energy contribute almost equally.

The Kirchhoff solution is $G=2.67\times10^{-20}$ S, or $2.8\,g_c$. It lies between the path bound $3.1\times10^{-21}$ S and the cut bound $1.6\times10^{-19}$ S. The critical conductance misses $G$ by a factor of nearly three, but it misses the exponent by only $\ln2.82=1.04$ out of about 36. That is the sense in which it is a good estimate here.

The potentials show how the current flows. The critical bond carries 43\% of the applied voltage, but only $0.434/2.82=15\%$ of the current, and it dissipates 6.7\% of the power. Bonds within a factor of ten of $g_c$ on either side dissipate 77\%. The conduction is controlled by a class of bonds near $g_c$, not by one bond.

This matters for the temperature dependence. Since $P$ is stationary in $\phi$, changing one bond gives $\partial G/\partial g_{ij}=(\phi_i-\phi_j)^2$. By Eq.~(\ref{dilute}), $-\partial\ln(Tg_{ij})/\partial(1/kT)=\max(E_i,E_j)$. Hence
\begin{equation}
E_a=-\frac{\partial\ln(TG)}{\partial(1/kT)}
=\sum_{\rm bonds}\frac{g_{ij}(\phi_i-\phi_j)^2}{G}\,\max(E_i,E_j),
\end{equation}
a mean weighted by dissipated power. It gives 0.513 eV, as does the numerical slope of $\ln(TG)$ between 299 and 301 K. The critical bond alone would give 0.477 eV. At 378 K, $G$ has risen to $1.29\times10^{-18}$ S and $g_c$ to $3.4\times10^{-19}$ S, so their ratio has grown from 2.8 to 3.8.

\section{When the ratio tends to one, and when it does not}

Widen the disorder by replacing each $g$ with $g^s$, in fixed units. The order of the bonds, and hence the path and the cut, stay the same. Suppose that every other bond on the path or across the cut differs from the critical one by at least $\delta>0$ in $|\ln(g/g_c)|$. Equation~(\ref{bounds}) then gives
\begin{equation}
\frac{1}{1+(n_{\rm path}-1)e^{-s\delta}}\le\frac{G_s}{g_c^s}\le
1+(n_{\rm cut}-1)e^{-s\delta}.
\end{equation}
For a fixed finite network both sides tend to 1 as $s\to\infty$. In the regime of Eq.~(\ref{dilute}), this widening corresponds to dividing both $a$ and $T$ by $s$, apart from the prefactor.

The approach need not be monotonic. For $s=1,2,4,8,16$ the film gives 2.82, 1.59, 0.86, 0.67 and 0.76. The smallest gap is $\delta=0.0707$, so even at $s=16$ the factor $e^{-s\delta}$ is still 0.32 and the bounds are not yet tight. At $s=353.5$, where $s\delta=25$, the ratio differs from 1 by $1.4\times10^{-11}$. The actual film, at $s=1$, is far from this limit.

Enlarging the sample is a different operation. Place $m$ uncoupled copies side by side between the same electrodes: $G$ becomes $mG$, while the best bottleneck remains $g_c$. The ratio is therefore not a material constant. At a fixed thickness of 15 nm, 50 random samples of lateral width 7.5 nm have mean $\ln(G/g_c)=0.13\pm0.08$; 50 samples of width 15 nm have $0.59\pm0.07$ (standard errors). A further 100 samples at each width give $0.23\pm0.05$ and $0.48\pm0.05$, so the ratio grows with width, but the size of the growth is known only roughly. From sample to sample this logarithm scatters with standard deviations of 0.60 and 0.48. A value of $g_c$ from one small sample thus gives an exponent, and a conductance only to within a factor that depends on shape and sample.

\section{Finite field and the real dielectric}

The network is ohmic by construction. At finite field the site energies are tilted and the expansion to first order in the bias fails, so the directed rates $w_{ij}$ must be used themselves. If all occupations $p_i$ are small, the net flow $p_iw_{ij}-p_jw_{ji}$ is linear in them. Balance at trap $k$ gives $p_k=\sum_ip_iw_{ik}/\sum_lw_{kl}$, and inserting this into the flow from $k$ to $j$ yields
\[
w_{ij}\rightarrow w_{ij}+\frac{w_{ik}w_{kj}}{\sum_lw_{kl}},
\]
the directed form of Eq.~(\ref{star}). For the same sample, with the electron energy raised at the left electrode, $I/V$ is 1.05, 1.24 and 3.7 times the ohmic $G$ at 0.01, 0.03 and 0.1 MV/cm. A random film is not symmetric, and the opposite polarity gives 0.98, 1.01 and 1.9. The largest occupation is $1.8\times10^{-4}$, so the linear treatment is consistent. The voltage share gives a rough scale for the effect: the critical bond drops $kT/e$ at $0.02585/(0.434\times15)=0.0040$ V/nm, which is 0.040 MV/cm. The scale is only rough: at this field the factor is 1.40 in the first polarity and 1.06 in the other.

The parameters are round numbers chosen for illustration. The relative permittivity of 3 is typical of a SiCOH interlayer dielectric, but the traps are not fitted to a real film. The sample's conductivity is $GL/W^2=1.8\times10^{-14}$ S/cm, where $L$ and $W$ are its thickness and width. Extended ohmically to 1 MV/cm, it would give about $2\times10^{-8}$ A/cm$^2$, whereas good films leak roughly $10^{-9}$ A/cm$^2$ there. The ohmic extension also leaves out the steep growth of the hopping current with field, so at 1 MV/cm the model film would leak more than a good film by several powers of ten. Its trap density is high. At $10^{19}$ cm$^{-3}$ all distances grow by $10^{1/3}=2.15$; if the critical hop simply stretched with them, its distance exponent would rise from 18 to 39 and $g_c$ would fall by about nine powers of ten. This is only a rough guide: the best path is chosen afresh at each density, and in random samples of width 15 nm the mean fall is about 7.6 powers of ten, with a scatter of one to two powers of ten from sample to sample. Real devices also break the low-field assumption: 1 V across 15 nm is 0.67 MV/cm, well beyond the range computed here, and the factor is already 3.7 at 0.1 MV/cm in one polarity.

If the traps are neutral when empty, image charges in the electrodes lower them by 0.12 eV at 1 nm from a metal surface and by 0.02 eV in the middle of the film. With the shift held at its 0.5 nm value for closer traps, $G$ rises by a factor of 2.9 and $g_c$ by 2.4. For traps that are positive when empty and neutral when filled, the image energy lowers the empty state instead; reversing the sign of the shift makes $G$ fall to 0.31 and $g_c$ to 0.42 of their values. This is as large as the difference between $G$ and $g_c$, so a quantitative model must include it. At low field, repulsion between carriers matters much less, since the sample holds $1.1\times10^{-4}$ carriers on average in equilibrium. Near 1 MV/cm traps begin to fill, and neither weak repulsion nor small occupation can then be assumed. Direct tunnelling between the electrodes and thermionic emission over a band edge 2.0 eV above the Fermi level are estimated at about $10^{-61}$ and $10^{-37}$ S, negligible beside $G$. The remaining values are in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
Hand bonds L-A, B-R, A-B, A-R, L-B: 100.0 50.0 10.0 2.0 1.0 S
Hand: g_c 10 S, joined at bond 3
Hand: path bound 7.6923, G 10.0743, cut bound 13.0000 S
Film thickness 15.0 nm, width 15.0 nm, decay length 0.25 nm
Trap density 1.0e+20 cm^-3, traps 338
Trap centre 0.5 eV, spread 0.08 eV, T 300 K
kT 0.02585 eV, nu0 1.0e+13 1/s, eps_r 3.0
Unit conductance g0 6.1975e-05 S
Bonds in total 57629, tried until joining 615
Critical bond nodes 18, 113 (0 = left, 1 = right electrode)
Critical bond length 2.245 nm, energies 0.422, 0.477 eV
g_c 9.4366e-21 S, ln(g0/g_c) 36.421
Kirchhoff G 2.6656e-20 S, G/g_c 2.8248
Path bound 3.1329e-21 S with 30 bonds
Cut bound 1.6103e-19 S with 28835 bonds
Conductivity 1.777e-14 S/cm
Voltage share of critical bond 0.4336
Power share of critical bond 0.0665
Power share of bonds within 10x of g_c 0.7672
Activation energy of T*G: slope 0.5134, power mean 0.5134 eV
Widening s = 1: G_s/g_c^s 2.8248
Widening s = 2: G_s/g_c^s 1.5851
Widening s = 4: G_s/g_c^s 0.8633
Widening s = 8: G_s/g_c^s 0.6727
Widening s = 16: G_s/g_c^s 0.7571
Log gap 0.0707; at s = 353.5 |ratio - 1| 1.4e-11
Width 7.5 nm, 50 samples: mean ln(G/g_c) 0.129 +- 0.084
  std of ln g_c 1.277, ln G 1.095, ln(G/g_c) 0.596
  correlation 0.885, conductivity mean 3.43e-14, median 2.51e-14 S/cm
Width 15.0 nm, 50 samples: mean ln(G/g_c) 0.591 +- 0.068
  std of ln g_c 0.836, ln G 0.542, ln(G/g_c) 0.480
  correlation 0.842, conductivity mean 4.62e-14, median 4.06e-14 S/cm
Field 0.01 MV/cm: (I/V)/G 1.0479, largest occupation 2.4e-05
Field 0.03 MV/cm: (I/V)/G 1.2403, largest occupation 3.8e-05
Field 0.1 MV/cm: (I/V)/G 3.7345, largest occupation 1.8e-04
Field for drop kT/e on critical bond 0.0398 MV/cm
Image shift at mid-film -0.0222, at 1 nm -0.1201 eV
With image shift: G ratio 2.881, g_c ratio 2.398
At 378 K: G 1.2862e-18 S, g_c 3.3808e-19 S
Mean carriers in sample 1.09e-04
Mass ratio 0.4, band edge above Fermi level 2.024 eV
Direct tunnelling 1.2e-61 S (k_F 10 1/nm), thermionic 9.4e-38 S
\end{verbatim}
